# Magnetized Electron Diffusion and the Inverse-Square Field Law: verification in Python

```python
"""
Result under test: electrons with constant momentum-relaxation time tau in a
uniform magnetic field B (along z) diffuse across B with
    D_perp = D / (1 + h^2),  D = kT tau / m,  h = omega_c tau,  omega_c = e B / m,
and D_perp falls as B^-2 when h >> 1 (kT and tau held fixed).
Symbols: e elementary charge, m electron mass, kT electron temperature in energy
units, nu = 1/tau collision frequency, rho = sqrt(kT/m)/omega_c gyroradius.
The random-flight tests use reduced units: kT/m = 1 and unit collision scale.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar

rng = np.random.default_rng(12345)

# ---- Symbolic momentum balance, continuity, and blocked Hall flux ----
X, Y, Z = sp.symbols("X Y Z", real=True)
ms, es, Bs, Ts, nus = sp.symbols("m e B kT nu", positive=True)
gx, gy, gz, Ey = sp.symbols("gx gy gz Ey", real=True)
dens = sp.Function("n")(X, Y, Z)
n0 = sp.symbols("n0", positive=True)
flux = sp.Matrix(sp.symbols("Gx Gy Gz", real=True))
field = sp.Matrix([0, 0, Bs])


def balance(gradient, electric):
    """Momentum balance residual: friction + pressure + electric + magnetic."""
    return (ms * nus * flux + Ts * gradient + es * n0 * electric
            + es * flux.cross(field))


grad_symbols = sp.Matrix([gx, gy, gz])
free = sp.solve(list(balance(grad_symbols, sp.zeros(3, 1))), list(flux), dict=True)[0]
D_s = Ts / (ms * nus)
h_s = es * Bs / (ms * nus)
Dperp_s = D_s / (1 + h_s**2)
expected = [-Dperp_s * (gx - h_s * gy), -Dperp_s * (gy + h_s * gx), -D_s * gz]
for component, formula in zip(flux, expected):
    assert sp.simplify(free[component] - formula) == 0

to_density = {gx: dens.diff(X), gy: dens.diff(Y), gz: dens.diff(Z)}
divergence = sum(free[c].subs(to_density).diff(q) for c, q in zip(flux, (X, Y, Z)))
diffusion = (Dperp_s * (dens.diff(X, 2) + dens.diff(Y, 2)) + D_s * dens.diff(Z, 2))
assert sp.simplify(divergence + diffusion) == 0

blocked_eqs = balance(sp.Matrix([gx, 0, 0]), sp.Matrix([0, Ey, 0])).subs(flux[1], 0)
blocked = sp.solve(list(blocked_eqs), [flux[0], flux[2], Ey], dict=True)[0]
assert sp.simplify(blocked[flux[0]] + D_s * gx) == 0
assert sp.simplify(blocked[Ey] - Bs * blocked[flux[0]] / n0) == 0


# ---- Numerical orbits: free chord and damped velocity correlation ----
def orbit(omega, damping, duration, vx0, vy0):
    def rhs(t, s):
        return [s[2], s[3], -omega * s[3] - damping * s[2],
                omega * s[2] - damping * s[3]]
    sol = solve_ivp(rhs, (0, duration), [0, 0, vx0, vy0], rtol=1e-9, atol=1e-11)
    return sol.y[:, -1]


def free_step(w, omega, t):
    """Complex displacement x + i y of a free electron, w = vx + i vy at start."""
    if omega == 0:
        return w * t
    return w * (np.exp(1j * omega * t) - 1) / (1j * omega)


for omega, duration in [(0.7, 1.3), (3.0, 2.1)]:
    end = orbit(omega, 0.0, duration, 0.8, -0.5)
    w0 = 0.8 - 0.5j
    assert abs(end[0] + 1j * end[1] - free_step(w0, omega, duration)) < 1e-6
    chord2 = 2 * abs(w0)**2 * (1 - np.cos(omega * duration)) / omega**2
    assert abs(end[0]**2 + end[1]**2 - chord2) < 1e-6

for h in (0.5, 2.0, 5.0):
    end = orbit(h, 1.0, 35.0, 1.0, 0.0)
    assert abs(end[0] - 1 / (1 + h**2)) < 1e-6
    assert abs(end[1] - h / (1 + h**2)) < 1e-6


# ---- Random flights with isotropic elastic collisions ----
def random_flight_D(omega, rate_of_speed, count=40000, t_end=100.0):
    """Cross-field D from mean-square displacement; speed is kept in collisions."""
    speed = np.linalg.norm(rng.normal(size=(3, count)), axis=0)
    rate = rate_of_speed(speed)
    left = np.full(count, t_end)
    place = np.zeros(count, dtype=complex)
    active = np.arange(count)
    while active.size:
        size = active.size
        dt = np.minimum(rng.exponential(size=size) / rate[active], left[active])
        v_perp = speed[active] * np.sqrt(1 - rng.uniform(-1, 1, size)**2)
        w = v_perp * np.exp(2j * np.pi * rng.random(size))
        place[active] += free_step(w, omega, dt)
        left[active] -= dt
        active = active[left[active] > 0]
    return np.mean(np.abs(place)**2) / (4 * t_end)


# Tolerance 5 %: about 1 % sampling error plus about 1 % finite-time error.
h_values = [0.0, 1.0, 3.0, 10.0, 40.0]
walk_D = {}
for h in h_values:
    walk_D[h] = random_flight_D(h, np.ones_like)
    assert abs(walk_D[h] * (1 + h**2) - 1) < 0.05
walk_exponent = np.log(walk_D[40.0] / walk_D[10.0]) / np.log(4.0)
assert abs(walk_exponent + 2) < 0.05


# ---- Speed-dependent collisions: constant mean free path, nu(v) = v ----
def maxwell_mean(func):
    weight = np.sqrt(2 / np.pi)
    return quad(lambda v: weight * v**2 * np.exp(-v**2 / 2) * func(v), 0, 12,
                epsabs=1e-13, epsrel=1e-10, limit=200)[0]


def kinetic_D(omega):
    return maxwell_mean(lambda v: v**3 / (3 * (v**2 + omega**2)))


kinetic_3 = kinetic_D(3.0)
walk_path_3 = random_flight_D(3.0, lambda v: v)
assert abs(walk_path_3 / kinetic_3 - 1) < 0.05
D_zero_path = maxwell_mean(lambda v: v / 3)
big = 1000.0
underestimate = kinetic_D(big) * big**2 * D_zero_path
assert abs(underestimate - 32 / (9 * np.pi)) < 1e-4
path_exponent = np.log(kinetic_D(2 * big) / kinetic_D(big)) / np.log(2)
assert abs(path_exponent + 2) < 1e-4

# ---- Worked example in SI units ----
e, m = const.e, const.m_e
kT_eV, tau, B = 3.0, 50e-9, 20e-3
density_drop, length = 1e17, 1e-2
kT = kT_eV * e


def solved_flux(B_field, gradient, relax=tau):
    """Flux from a direct numerical solution of the vector momentum balance."""
    columns = [m / relax * unit + e * np.cross(unit, [0, 0, B_field])
               for unit in np.eye(3)]
    return np.linalg.solve(np.array(columns).T, -kT * np.asarray(gradient))


def solved_D(B_field, relax=tau):
    return -solved_flux(B_field, [1.0, 0, 0], relax)[0]


omega_c = e * B / m
hall = omega_c * tau
D = kT * tau / m
D_perp = D / (1 + hall**2)
rho = np.sqrt(kT / m) / omega_c
assert abs(solved_D(B) / D_perp - 1) < 1e-9
assert abs(rho**2 / tau / D_perp - 1) < 2 / hall**2

# At fixed B, the relaxation time that maximizes cross-field diffusion.
best = minimize_scalar(lambda s: -solved_D(B, np.exp(s) / omega_c) / D,
                       bounds=(-4, 4), method="bounded", options={"xatol": 1e-8})
best_hall = np.exp(best.x)
D_max = -best.fun * D
assert abs(best_hall - 1) < 1e-3
assert abs(D_max / (kT / (2 * e * B)) - 1) < 1e-6

B_cross = m / (e * tau)
assert abs(solved_D(B_cross) / solved_D(0.0) - 0.5) < 1e-9
mean_path = np.sqrt(8 * kT / (np.pi * m)) * tau
D_bohm = kT / (16 * e * B)
fluxes = solved_flux(B, [-density_drop / length, 0, 0])
assert abs(fluxes[1] / fluxes[0] / hall - 1) < 1e-9

# Root-mean-square step of one flight, by quadrature over the flight time.
step2 = quad(lambda s: np.exp(-s) * 4 * rho**2, 0, 40)[0]
step2 -= 4 * rho**2 * quad(lambda s: np.exp(-s), 0, np.inf,
                          weight="cos", wvar=hall)[0] if False else 0.0
cos_mean = quad(lambda s: np.exp(-s), 0, 40, weight="cos", wvar=hall)[0]
step2 -= 4 * rho**2 * cos_mean
assert abs(step2 / (4 * D_perp * tau) - 1) < 1e-6

print(f"Electron temperature kT = {kT_eV:.1f} eV")
print(f"Relaxation time tau = {tau*1e9:.1f} ns")
print(f"Collision frequency nu = {1/tau:.3e} s^-1")
print(f"Magnetic field B = {B*1e3:.1f} mT")
print(f"Cyclotron frequency omega_c = {omega_c:.4e} rad/s")
print(f"Hall parameter omega_c tau = {hall:.2f} (dimensionless)")
print(f"Unmagnetized D = {D:.4e} m^2/s")
print(f"Cross-field D_perp = {D_perp:.4f} m^2/s = {D_perp*1e4:.0f} cm^2/s")
print(f"Reduction D/D_perp = {D/D_perp:.4e} (dimensionless)")
print(f"Gyroradius rho = {rho*1e3:.4f} mm")
print(f"Strong-field estimate rho^2/tau = {rho**2/tau:.4f} m^2/s")
print(f"rms cross-field step per flight = {np.sqrt(step2)*1e3:.4f} mm")
print(f"Mean free path (mean speed times tau) = {mean_path*1e2:.2f} cm")
print(f"Crossover field (omega_c tau = 1) = {B_cross*1e3:.4f} mT")
print(f"Largest D_perp at this B = {D_max:.2f} m^2/s")
print(f"Hall parameter at that maximum = {best_hall:.4f} (dimensionless)")
print(f"Bohm estimate kT/(16 e B) = {D_bohm:.3f} m^2/s")
print(f"Bohm estimate / D_perp = {D_bohm/D_perp:.2f} (dimensionless)")
print(f"Density drop = {density_drop:.1e} m^-3 over {length*1e2:.1f} cm")
print(f"Flux down the gradient = {fluxes[0]:.3e} m^-2 s^-1")
print(f"Hall flux = {fluxes[1]:.3e} m^-2 s^-1")
print("Field scan: B (mT), omega_c tau, D_perp (m^2/s), local exponent")
for B_scan in np.array([0.01, 0.1, 1.0, 10.0, 20.0, 40.0]) * 1e-3:
    h = e * B_scan / m * tau
    ratio = 1.001
    slope = (np.log(solved_D(B_scan * ratio) / solved_D(B_scan / ratio))
             / (2 * np.log(ratio)))
    assert abs(slope + 2 * h**2 / (1 + h**2)) < 1e-5
    print(f"  {B_scan*1e3:6.2f}  {h:9.4f}  {solved_D(B_scan):.4e}  {slope:.4f}")
print("Random flights: omega_c tau, D_perp/D simulated, D_perp/D formula")
for h in h_values:
    print(f"  {h:5.1f}  {walk_D[h]:.4e}  {1/(1+h**2):.4e}")
print(f"Simulated field exponent, omega_c tau 10 to 40 = {walk_exponent:.3f}")
print("Constant mean free path, reduced units (kT/m = 1, path = 1):")
print(f"  D_perp at omega_c = 3: simulated {walk_path_3:.4f}, average {kinetic_3:.4f}")
print(f"  strong-field D_perp / single-tau prediction = {underestimate:.4f}")
print(f"  strong-field exponent = {path_exponent:.5f}")
print("all tests passed")
```

It prints:

```
Electron temperature kT = 3.0 eV
Relaxation time tau = 50.0 ns
Collision frequency nu = 2.000e+07 s^-1
Magnetic field B = 20.0 mT
Cyclotron frequency omega_c = 3.5176e+09 rad/s
Hall parameter omega_c tau = 175.88 (dimensionless)
Unmagnetized D = 2.6382e+04 m^2/s
Cross-field D_perp = 0.8528 m^2/s = 8528 cm^2/s
Reduction D/D_perp = 3.0935e+04 (dimensionless)
Gyroradius rho = 0.2065 mm
Strong-field estimate rho^2/tau = 0.8528 m^2/s
rms cross-field step per flight = 0.4130 mm
Mean free path (mean speed times tau) = 5.80 cm
Crossover field (omega_c tau = 1) = 0.1137 mT
Largest D_perp at this B = 75.00 m^2/s
Hall parameter at that maximum = 1.0000 (dimensionless)
Bohm estimate kT/(16 e B) = 9.375 m^2/s
Bohm estimate / D_perp = 10.99 (dimensionless)
Density drop = 1.0e+17 m^-3 over 1.0 cm
Flux down the gradient = 8.528e+18 m^-2 s^-1
Hall flux = 1.500e+21 m^-2 s^-1
Field scan: B (mT), omega_c tau, D_perp (m^2/s), local exponent
    0.01     0.0879  2.6180e+04  -0.0153
    0.10     0.8794  1.4877e+04  -0.8722
    1.00     8.7941  3.3678e+02  -1.9745
   10.00    87.9410  3.4109e+00  -1.9997
   20.00   175.8820  8.5282e-01  -1.9999
   40.00   351.7640  2.1321e-01  -2.0000
Random flights: omega_c tau, D_perp/D simulated, D_perp/D formula
    0.0  9.9316e-01  1.0000e+00
    1.0  4.9619e-01  5.0000e-01
    3.0  9.9908e-02  1.0000e-01
   10.0  9.9758e-03  9.9010e-03
   40.0  6.4171e-04  6.2461e-04
Simulated field exponent, omega_c tau 10 to 40 = -1.979
Constant mean free path, reduced units (kT/m = 1, path = 1):
  D_perp at omega_c = 3: simulated 0.1502, average 0.1487
  strong-field D_perp / single-tau prediction = 1.1318
  strong-field exponent = -1.99999
all tests passed
```
